**Build-up of vacancies and interstitials lost by mutual recombination**

The program tests $c(t)=\sqrt{G/K}\tanh(t/\tau)$ with $\tau=1/\sqrt{GK}$, where $c$ is the common defect concentration, $G$ the pair production rate and $K$ the recombination coefficient. It integrates the two populations separately and asserts agreement with the formula, the surviving fraction, and the early and late limits. Quadrature tests the time to 90% of the plateau, and a master equation for discrete pairs tests the average rate law. A radial diffusion calculation tests the capture rate of an absorbing sphere, including its early-time correction. For rough light-ion parameters in silicon at 300 K, the output gives a plateau of $9.5\times10^{16}\ \mathrm{cm^{-3}}$ and $\tau=0.30$ s. It also sizes neglected effects: dimers lower the single-defect concentration by 29% at $3\tau$, and $10^{18}\ \mathrm{cm^{-3}}$ of oxygen lowers free vacancies by 83%. Migration barriers higher by 0.1 eV for both defects raise the plateau by a factor of 6.9, so the absolute concentration is an order-of-magnitude estimate.

## Verification by program

```python
# Result under test: vacancies and interstitials made in pairs at rate G and
# lost only by mutual recombination (rate K*c_I*c_V), both starting from zero,
# obey c(t) = sqrt(G/K) * tanh(t/tau), with tau = 1/sqrt(G*K).
# Symbols: c concentration (cm^-3), G (cm^-3 s^-1), K (cm^3/s), D diffusivity
# (cm^2/s), a capture radius. Scaled quantities: u = c/sqrt(G/K), x = t/tau.
# The silicon parameters are rough typical values for a light-ion implant.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

# ---------- inputs ----------
temperature = 300.0            # K
current_density = 1.0e-6       # A/cm^2
ion_energy_keV = 100.0
pairs_per_ion = 5.0            # pairs that escape their own partner
layer_nm = 1000.0
capture_nm = 0.5
barrier_eV = 0.45
prefactor = 1.0e-3             # cm^2/s, both species
wafer_cm, mass_density, heat_capacity = 0.05, 2.33, 0.70  # cm, g/cm^3, J/(g K)
permittivity = 11.7
formation_eV = 3.6
site_density = 5.0e22          # cm^-3
oxygen_low, oxygen_high = 1.0e16, 1.0e18   # cm^-3

kT = const.k * temperature / const.e       # eV
flux = current_density / const.e
G = flux * pairs_per_ion / (layer_nm * 1e-7)
D = prefactor * np.exp(-barrier_eV / kT)
K = 4 * np.pi * capture_nm * 1e-7 * (2 * D)
plateau = np.sqrt(G / K)
tau = 1 / np.sqrt(G * K)


def build_up(time):
    return plateau * np.tanh(time / tau)


# ---------- direct integration of both populations and of the losses ----------
x_table = np.array([0.1, 0.5, 1.0, np.arctanh(0.9), 2.0, 3.0, 4.0])


def two_species(t, y):
    loss = K * y[0] * y[1]
    return [G - loss, G - loss, loss]


run = solve_ivp(two_species, (0, 4 * tau), [0, 0, 0], method="DOP853",
                t_eval=np.minimum(x_table * tau, 4 * tau),
                rtol=1e-11, atol=plateau * 1e-13)
assert run.success
interstitials, vacancies, recombined = run.y
assert np.allclose(interstitials, build_up(run.t), rtol=1e-8)
assert np.allclose(vacancies, build_up(run.t), rtol=1e-8)
surviving = 1 - recombined / (G * run.t)
assert np.allclose(surviving, np.tanh(x_table) / x_table, rtol=1e-7)

# early and late limits, against the integrated solution
early = G * run.t[0] * (1 - x_table[0]**2 / 3)
assert abs(interstitials[0] / early - 1) < 2e-5   # next series term 1.3e-5
late_gap = 1 - interstitials[-1] / plateau
assert abs(late_gap / (2 * np.exp(-2 * x_table[-1])) - 1) < 1e-3

# time to 90 percent by quadrature of dc/(G - K c^2)
time_90 = quad(lambda c: 1 / (G - K * c * c), 0, 0.9 * plateau,
               epsabs=0, epsrel=1e-10)[0]
assert abs(time_90 / (tau * np.arctanh(0.9)) - 1) < 1e-8

# ---------- discrete pairs: master equation, mean plateau near 100 ----------
mean_pairs = 100
number = np.arange(2 * mean_pairs + 1)
birth = np.full(number.size, float(mean_pairs))
birth[-1] = 0
death = number**2 / mean_pairs
generator = (np.diag(birth[:-1], -1) + np.diag(death[1:], 1)
             - np.diag(birth + death))
master_error = 0.0
for x in (0.5, 1.0, 2.0):
    probability = expm(generator * x)[:, 0]
    error = abs(number @ probability - mean_pairs * np.tanh(x))
    master_error = max(master_error, error)
assert master_error < 0.5      # number fluctuations shift the mean slightly

# ---------- capture by a sphere: radial diffusion, a = D_total = 1 ----------
cells = 300
faces = 1 + 120 * np.sinh(5 * np.linspace(0, 1, cells + 1)) / np.sinh(5)
centres = 0.5 * (faces[1:] + faces[:-1])
volumes = 4 * np.pi * (faces[1:]**3 - faces[:-1]**3) / 3
links = 4 * np.pi * faces[1:-1]**2 / np.diff(centres)
surface_link = 4 * np.pi / (centres[0] - 1)
outflow = np.zeros(cells)
outflow[:-1] += links
outflow[1:] += links
outflow[0] += surface_link
radial = (np.diag(links, 1) + np.diag(links, -1) - np.diag(outflow))
radial = radial / volumes[:, None]
capture_time = 100.0
profile = expm(radial * capture_time) @ np.ones(cells)
capture_rate = surface_link * profile[0]
capture_formula = 4 * np.pi * (1 + 1 / np.sqrt(np.pi * capture_time))
capture_error = abs(capture_rate / capture_formula - 1)
assert capture_error < 3e-3    # finite radial grid


# ---------- effects left out, evaluated at t = 3 tau ----------
def at_three_tau(rates, size):
    result = solve_ivp(rates, (0, 3), np.zeros(size), method="LSODA",
                       rtol=1e-9, atol=1e-12)
    assert result.success
    return result.y[:, -1]


reference = np.tanh(3.0)


# Equal species: u single defects, p immobile dimers of each type.
# Shrinking dimers return as many single defects as they consume.
def clustering(x, y):
    u, p = y
    return [1 - u*u - u*u, 0.5*u*u - 0.5*u*p]


single, dimers = at_three_tau(clustering, 2)
cluster_change = single / reference - 1
stored_ratio = (single + 2 * dimers) / reference


def oxygen_result(oxygen):
    total = oxygen / plateau

    def rates(x, y):
        i, v, trapped = y
        trapping = 0.5 * v * (total - trapped)
        release = 0.5 * i * trapped
        return [1 - i*v - release, 1 - i*v - trapping, trapping - release]

    return at_three_tau(rates, 3)[:2] / reference - 1


i_low, v_low = oxygen_result(oxygen_low)
i_high, v_high = oxygen_result(oxygen_high)

# Surface sink at depth zero; no production below the damaged layer.
length_nm = np.sqrt(D * tau) * 1e7
half = 400
step = layer_nm / length_nm / half
source = np.r_[np.ones(half), np.zeros(half)]


def depth_rates(x, u):
    flow = np.zeros(u.size + 1)
    flow[0] = -u[0] / (step / 2)
    flow[1:-1] = -np.diff(u) / step
    return source - u*u - np.diff(flow) / step


depth_run = solve_ivp(depth_rates, (0, 3), np.zeros(2 * half),
                      method="LSODA", lband=1, uband=1, rtol=1e-7, atol=1e-9)
assert depth_run.success
boundary_change = depth_run.y[:half, -1].mean() / reference - 1

# Wafer without cooling: the whole beam power warms it.
power = current_density * ion_energy_keV * 1e3      # W/cm^2
heating_rate = power / (wafer_cm * mass_density * heat_capacity)


def warming(x, y):
    hot_kT = const.k * (temperature + heating_rate * x * tau) / const.e
    speedup = np.exp(barrier_eV / kT - barrier_eV / hot_kT)
    return [1 - speedup * y[0]**2]


heat_change = at_three_tau(warming, 1)[0] / reference - 1

# Unscreened attraction of opposite unit charges, from the drift integral.
coulomb_nm = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                           * const.k * temperature) * 1e9
resistance = quad(lambda s: np.exp(-coulomb_nm * s), 0, 1 / capture_nm)[0]
charged_radius = 1 / resistance
charge_factor = np.sqrt(capture_nm / charged_radius)
D_slow = prefactor * np.exp(-(barrier_eV + 0.1) / kT)
barrier_factor = np.sqrt(D / D_slow)
transient = capture_nm * 1e-7 / np.sqrt(np.pi * 2 * D * tau)
thermal_density = site_density * np.exp(-formation_eV / kT)
spacing_nm = plateau**(-1 / 3) * 1e7
track_spacing_nm = layer_nm / pairs_per_ion

assert cluster_change < -0.2 and stored_ratio > 1
assert v_low < 0 < i_low and max(-v_low, i_low) < 0.1
assert v_high < -0.5 and i_high > 0
assert -0.1 < boundary_change < 0 and -0.1 < heat_change < 0
assert transient < 0.05 and thermal_density < 1e-10 * plateau
assert track_spacing_nm > spacing_nm

# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"beam current density: {current_density*1e6:.1f} uA/cm2")
print(f"ion energy: {ion_energy_keV:.0f} keV")
print(f"ion flux: {flux:.3e} cm^-2 s^-1")
print(f"escaping pairs per ion: {pairs_per_ion:.0f}")
print(f"damaged layer: {layer_nm:.0f} nm")
print(f"capture radius: {capture_nm:.2f} nm")
print(f"migration barrier: {barrier_eV:.2f} eV")
print(f"diffusivity prefactor: {prefactor:.1e} cm2/s")
print(f"kT: {kT:.5f} eV")
print(f"diffusivity of each species: {D:.3e} cm2/s")
print(f"production rate G: {G:.3e} cm^-3 s^-1")
print(f"recombination coefficient K: {K:.3e} cm3/s")
print(f"plateau sqrt(G/K): {plateau:.3e} cm^-3")
print(f"plateau / atomic density: {plateau/site_density:.2e}")
print(f"time constant tau: {tau:.4f} s")
print(f"time to 90 percent: {time_90:.4f} s")
print(f"ion dose in 3 tau: {flux*3*tau:.2e} cm^-2")
print("t/tau | t (s) | c (cm^-3) | c/plateau | surviving fraction")
for x, t, c, s in zip(x_table, run.t, interstitials, surviving):
    print(f"{x:.3f} | {t:.4f} | {c:.3e} | {c/plateau:.4f} | {s:.4f}")
print(f"master equation, plateau {mean_pairs} pairs: "
      f"largest error {master_error:.3f} pairs")
print(f"sphere capture: relative error {capture_error:.1e}")
print(f"defect spacing at plateau: {spacing_nm:.1f} nm")
print(f"layer depth per escaping pair: {track_spacing_nm:.0f} nm")
print(f"diffusion length sqrt(D tau): {length_nm:.1f} nm")
print("Left-out effects, changes at 3 tau unless noted:")
print(f"dimers, single defects: {100*cluster_change:.1f} %")
print(f"dimers, all stored defects: factor {stored_ratio:.2f}")
print(f"oxygen {oxygen_low:.0e} cm^-3: vacancies {100*v_low:.1f} %, "
      f"interstitials {100*i_low:+.1f} %")
print(f"oxygen {oxygen_high:.0e} cm^-3: vacancies {100*v_high:.1f} %, "
      f"interstitials {100*i_high:+.1f} %")
print(f"surface and deep edge, layer mean: {100*boundary_change:.1f} %")
print(f"wafer: {wafer_cm*10:.1f} mm, {mass_density:.2f} g/cm3, "
      f"{heat_capacity:.2f} J/(g K)")
print(f"beam power: {power:.2f} W/cm2")
print(f"uncooled temperature rise: {heating_rate*3*tau:.2f} K")
print(f"beam heating, concentration: {100*heat_change:.1f} %")
print(f"relative permittivity: {permittivity:.1f}")
print(f"capture radius, opposite charges: {charged_radius:.2f} nm")
print(f"opposite charges, plateau: factor {charge_factor:.3f}")
print(f"barrier 0.1 eV higher, plateau: factor {barrier_factor:.2f}")
print(f"early-time capture correction at tau: {100*transient:.2f} %")
print(f"formation energy for thermal estimate: {formation_eV:.1f} eV")
print(f"thermal defect density: {thermal_density:.1e} cm^-3")
print("all tests passed")
```

It prints:

```
temperature: 300 K
beam current density: 1.0 uA/cm2
ion energy: 100 keV
ion flux: 6.242e+12 cm^-2 s^-1
escaping pairs per ion: 5
damaged layer: 1000 nm
capture radius: 0.50 nm
migration barrier: 0.45 eV
diffusivity prefactor: 1.0e-03 cm2/s
kT: 0.02585 eV
diffusivity of each species: 2.756e-11 cm2/s
production rate G: 3.121e+17 cm^-3 s^-1
recombination coefficient K: 3.464e-17 cm3/s
plateau sqrt(G/K): 9.492e+16 cm^-3
plateau / atomic density: 1.90e-06
time constant tau: 0.3042 s
time to 90 percent: 0.4478 s
ion dose in 3 tau: 5.70e+12 cm^-2
t/tau | t (s) | c (cm^-3) | c/plateau | surviving fraction
0.100 | 0.0304 | 9.461e+15 | 0.0997 | 0.9967
0.500 | 0.1521 | 4.386e+16 | 0.4621 | 0.9242
1.000 | 0.3042 | 7.229e+16 | 0.7616 | 0.7616
1.472 | 0.4478 | 8.543e+16 | 0.9000 | 0.6113
2.000 | 0.6083 | 9.151e+16 | 0.9640 | 0.4820
3.000 | 0.9125 | 9.445e+16 | 0.9951 | 0.3317
4.000 | 1.2166 | 9.486e+16 | 0.9993 | 0.2498
master equation, plateau 100 pairs: largest error 0.267 pairs
sphere capture: relative error 1.7e-04
defect spacing at plateau: 21.9 nm
layer depth per escaping pair: 200 nm
diffusion length sqrt(D tau): 29.0 nm
Left-out effects, changes at 3 tau unless noted:
dimers, single defects: -29.0 %
dimers, all stored defects: factor 1.50
oxygen 1e+16 cm^-3: vacancies -3.6 %, interstitials +1.1 %
oxygen 1e+18 cm^-3: vacancies -83.2 %, interstitials +30.4 %
surface and deep edge, layer mean: -3.0 %
wafer: 0.5 mm, 2.33 g/cm3, 0.70 J/(g K)
beam power: 0.10 W/cm2
uncooled temperature rise: 1.12 K
beam heating, concentration: -2.6 %
relative permittivity: 11.7
capture radius, opposite charges: 4.76 nm
opposite charges, plateau: factor 0.324
barrier 0.1 eV higher, plateau: factor 6.92
early-time capture correction at tau: 0.69 %
formation energy for thermal estimate: 3.6 eV
thermal defect density: 1.7e-38 cm^-3
all tests passed
```
